## The statement

**Student:** A zero-differential-overlap model of the ethylene π bond drops every repulsion integral that contains the product of the two carbon orbitals. But that product integrates to their overlap, which isn't zero. How can both be right?

**Lecturer:** They refer to different orbitals. The overlap belongs to the atomic orbitals, the vanishing product belongs to their Löwdin-orthogonalised partners, and the Mulliken approximation connects the two.

Take a finite set of real, bounded, normalised, linearly independent orbitals $\varphi_m$. Their overlap matrix $\mathbf S$, with elements $S_{mn}=\int\varphi_m\varphi_n\,d^3r$, is symmetric and positive definite. Write $\mathbf S=\mathbf 1+\boldsymbol\Delta$, where $\boldsymbol\Delta$ has a zero diagonal, and let $\tau$ be the largest absolute eigenvalue of $\boldsymbol\Delta$, so that $|\Delta_{mn}|\le\tau$. The Löwdin orbitals are

$$\lambda_m=\sum_k\varphi_k\,(\mathbf S^{-1/2})_{km},\tag{1}$$

with the positive square root. They are orthonormal because $\mathbf S^{-1/2}\mathbf S\,\mathbf S^{-1/2}=\mathbf 1$. The repulsion of two distributions is

$$(f|g)=\kappa\iint\frac{f(\mathbf r)\,g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',\qquad \kappa=\frac{e^2}{4\pi\varepsilon_0},$$

and $(mn|ls)$ abbreviates $(\varphi_m\varphi_n|\varphi_l\varphi_s)$.

**Student:** And what gets approximated?

**Lecturer:** Define a remainder $\eta_{mn}$ by

$$\varphi_m\varphi_n=\tfrac12S_{mn}\left(\varphi_m^2+\varphi_n^2\right)+\eta_{mn}.\tag{2}$$

The Mulliken approximation drops $\eta_{mn}$. I write $\doteq$ for an equality that holds once this is done, and keep $=$ for identities. There are four claims. First, the approximation conserves charge. Second,

$$(mn|ls)\doteq\tfrac14S_{mn}S_{ls}\left[(mm|ll)+(mm|ss)+(nn|ll)+(nn|ss)\right].\tag{3}$$

Third, for $m\ne n$ the Löwdin product has no term of first order in the overlap: $\lambda_m\lambda_n\doteq O(\tau^2)$. Orders in $\tau$ refer to the coefficients that multiply orbital products, at a fixed number of orbitals. Fourth, for a basis of two orbitals $a$ and $b$ with overlap $S$,

$$\lambda_a\lambda_b=\frac{\varphi_a\varphi_b-\tfrac12S\left(\varphi_a^2+\varphi_b^2\right)}{1-S^2}=\frac{\eta_{ab}}{1-S^2}\doteq0,\tag{4}$$

to all orders in $S$.

## First route: moments and orbital products

**Student:** Equation (2) is a definition, so it can't be wrong, but it can be arbitrary. Why those coefficients?

**Lecturer:** Leave them open. For $m\ne n$, replace $\varphi_m\varphi_n$ by $w_m\varphi_m^2+w_n\varphi_n^2$ and require the same charge and the same dipole moment. Each square integrates to one, so the charge condition is

$$w_m+w_n=S_{mn}.$$

For the dipole, suppose that the two orbitals are equivalent in the following sense. The centroids of $\varphi_m^2$ and $\varphi_n^2$ lie at $+\mathbf d$ and $-\mathbf d$ from their midpoint, with $\mathbf d\neq0$, and inversion through that midpoint exchanges the orbitals up to a common sign. Two parallel $p$ orbitals of the same radial form satisfy this, with a minus sign. The product $\varphi_m\varphi_n$ is then even under the inversion, and its first moment about the midpoint is zero. The replacement has first moment $(w_m-w_n)\mathbf d$. Hence $w_m=w_n=S_{mn}/2$, and the remainder carries neither charge nor dipole.

**Student:** That conserves the charge of one product. I care about the number of electrons in the molecule.

**Lecturer:** Let the density be $\rho=\sum_{mn}P_{mn}\varphi_m\varphi_n$ with a symmetric density matrix $\mathbf P$, so that the electron number is $N=\operatorname{tr}\mathbf{PS}$. Insert (2) and exchange the summation indices in the term with $\varphi_n^2$:

$$\rho\doteq\sum_m\varphi_m^2\sum_nP_{mn}S_{mn}=\sum_m(\mathbf{PS})_{mm}\,\varphi_m^2.$$

The right side integrates to $\operatorname{tr}\mathbf{PS}=N$. That is the first claim. For the second, insert (2) on both sides of the repulsion integral:

$$(mn|ls)\doteq\tfrac14S_{mn}S_{ls}\left(\varphi_m^2+\varphi_n^2\,\middle|\,\varphi_l^2+\varphi_s^2\right).$$

The integral is bilinear, and its four terms are those of (3).

**Student:** So far nothing vanishes. The product is still proportional to the overlap.

**Lecturer:** Now orthogonalise. For $\tau<1$ the binomial series $\mathbf S^{-1/2}=\mathbf 1-\tfrac12\boldsymbol\Delta+\tfrac38\boldsymbol\Delta^2-\dots$ converges, and (1) gives

$$\lambda_m=\varphi_m-\tfrac12\sum_{k\ne m}S_{km}\varphi_k+O(\tau^2).$$

Multiply two of these with $m\ne n$. The term $k=n$ in the sum for $\lambda_m$ contributes $-\tfrac12S_{mn}\varphi_n^2$, and the term $k=m$ in the sum for $\lambda_n$ contributes $-\tfrac12S_{mn}\varphi_m^2$. Together with $\varphi_m\varphi_n$ they make up the remainder:

$$\lambda_m\lambda_n=\eta_{mn}-\tfrac12\sum_{k\ne m,n}\left(S_{km}\,\varphi_k\varphi_n+S_{kn}\,\varphi_m\varphi_k\right)+O(\tau^2).\tag{5}$$

**Student:** That last sum has one factor of the overlap. It looks first order to me.

**Lecturer:** Each of its products involves two different orbitals, so (2) supplies a second factor, as in $S_{km}\varphi_k\varphi_n\doteq\tfrac12S_{km}S_{kn}(\varphi_k^2+\varphi_n^2)$. With the remainders dropped, all that is left in (5) is of second order, which is the third claim. The same counting applies to a square:

$$\lambda_m^2=\varphi_m^2-\sum_{k\ne m}S_{km}\varphi_k\varphi_m+O(\tau^2)\doteq\varphi_m^2+O(\tau^2).$$

The two results give

$$(\lambda_m\lambda_n|\lambda_l\lambda_s)\doteq\delta_{mn}\,\delta_{ls}\,(mm|ll)+O(\tau^2).\tag{6}$$

This is the rule of zero differential overlap, with the surviving integrals calculated from atomic orbitals.

**Student:** A truncated series won't give me your fourth claim.

**Lecturer:** For two orbitals we need no series. The eigenvectors of $\mathbf S$ are $(1,\pm1)/\sqrt2$, with eigenvalues $1\pm S$, and $\mathbf S^{-1/2}$ divides each by the square root of its eigenvalue. Therefore

$$\psi_\pm=\frac{\varphi_a\pm\varphi_b}{\sqrt{2(1\pm S)}},\qquad\lambda_a=\frac{\psi_++\psi_-}{\sqrt2},\qquad\lambda_b=\frac{\psi_+-\psi_-}{\sqrt2}.$$

The product is a difference of squares:

$$\lambda_a\lambda_b=\frac{(\varphi_a+\varphi_b)^2}{4(1+S)}-\frac{(\varphi_a-\varphi_b)^2}{4(1-S)}=\frac{4\varphi_a\varphi_b-2S(\varphi_a^2+\varphi_b^2)}{4(1-S^2)}.$$

That is (4). For the squares, use

$$\lambda_a^2+\lambda_b^2=\psi_+^2+\psi_-^2=\frac{\varphi_a^2+\varphi_b^2-2S\varphi_a\varphi_b}{1-S^2},\qquad\lambda_a^2-\lambda_b^2=2\psi_+\psi_-=\frac{\varphi_a^2-\varphi_b^2}{\sqrt{1-S^2}}.$$

Take half the sum and half the difference, and eliminate $\varphi_a\varphi_b$ with (2):

$$\lambda_{a,b}^2=\frac{\varphi_a^2+\varphi_b^2}{2}\pm\frac{\varphi_a^2-\varphi_b^2}{2\sqrt{1-S^2}}-\frac{S\,\eta_{ab}}{1-S^2},\tag{7}$$

with the upper sign for $a$.

## Second route: the matrix of a potential

**Student:** I still distrust it. You chose the form of the replacement in advance, and the cancellation in (5) looks like an accident.

**Lecturer:** Then start again, with no trial form and no moments. Let $v(\mathbf r)$ be any real bounded function, acting by multiplication, with matrix $V_{mn}=\int\varphi_m v\,\varphi_n\,d^3r$. Split $v\varphi_n$ into its projection on $\varphi_n$ and an orthogonal part:

$$v\varphi_n=V_{nn}\varphi_n+u_n,\qquad\langle\varphi_n|u_n\rangle=0.$$

The squared norm of $u_n$ is $\sigma_n^2=\int(v-V_{nn})^2\varphi_n^2\,d^3r$, the variance of $v$ over that orbital. Taking the scalar product with $\varphi_m$ gives

$$V_{mn}=S_{mn}V_{nn}+\langle\varphi_m|u_n\rangle.$$

If we discard $u_n$, the matrix becomes $\mathbf{SD}$, where $\mathbf D$ is the diagonal matrix of the $V_{nn}$.

**Student:** Which isn't symmetric, although $\mathbf V$ is.

**Lecturer:** So take its symmetric part. That is the symmetric matrix closest to $\mathbf{SD}$ in the sum of squared elements, because an antisymmetric matrix is orthogonal to every symmetric one in the corresponding scalar product. Averaging the last equation with its transpose shows what has been left out:

$$\mathbf V=\tfrac12(\mathbf{SD}+\mathbf{DS})+\mathbf E,\qquad E_{mn}=\tfrac12\left[\langle\varphi_m|u_n\rangle+\langle\varphi_n|u_m\rangle\right].\tag{8}$$

The diagonal of $\mathbf E$ is zero, and its other elements can be bounded. Since $u_n$ is orthogonal to $\varphi_n$, we may replace $\varphi_m$ in $\langle\varphi_m|u_n\rangle$ by $\varphi_m-S_{mn}\varphi_n$, whose norm is $\sqrt{1-S_{mn}^2}$. The Cauchy–Schwarz inequality then gives

$$|E_{mn}|\le\tfrac12\sqrt{1-S_{mn}^2}\;(\sigma_m+\sigma_n).\tag{9}$$

**Student:** Why is dropping $\mathbf E$ the same approximation as before?

**Lecturer:** Without $\mathbf E$, equation (8) reads

$$\int v\,\varphi_m\varphi_n\,d^3r\doteq\int v\;\tfrac12S_{mn}\left(\varphi_m^2+\varphi_n^2\right)d^3r.$$

Two integrable functions with the same integral against every bounded $v$ agree almost everywhere. Dropping $\mathbf E$ for every $v$ is therefore the Mulliken replacement, and $E_{mn}=\int v\,\eta_{mn}\,d^3r$. A constant $v$ measures charge and has zero variance, so (9) makes $\mathbf E$ vanish for it: charge is conserved.

For the repulsion integrals, use (8) twice. The Coulomb potentials of our orbital products are bounded, because the products are bounded and integrable. With $v$ the potential of $\varphi_l\varphi_s$,

$$(mn|ls)\doteq\tfrac12S_{mn}\left[(mm|ls)+(nn|ls)\right].$$

With $v$ the potential of $\varphi_m^2$,

$$(mm|ls)\doteq\tfrac12S_{ls}\left[(mm|ll)+(mm|ss)\right],$$

and likewise for $(nn|ls)$. Substitution gives (3).

**Student:** And the accident?

**Lecturer:** It becomes a symmetry. In the Löwdin basis the matrix of $v$ is $\mathbf V^\lambda=\mathbf S^{-1/2}\mathbf V\mathbf S^{-1/2}$. Put $\mathbf K=\tfrac12\ln\mathbf S$, which exists because $\mathbf S$ is positive definite. Then

$$\mathbf V^\lambda\doteq\tfrac12\left(\mathbf S^{1/2}\mathbf D\,\mathbf S^{-1/2}+\mathbf S^{-1/2}\mathbf D\,\mathbf S^{1/2}\right)=\tfrac12\left(e^{\mathbf K}\mathbf De^{-\mathbf K}+e^{-\mathbf K}\mathbf De^{\mathbf K}\right).$$

This is even in $\mathbf K$. In the commutator expansion

$$e^{\mathbf K}\mathbf De^{-\mathbf K}=\mathbf D+[\mathbf K,\mathbf D]+\tfrac12[\mathbf K,[\mathbf K,\mathbf D]]+\dots$$

every odd term cancels against its partner. For $\tau<1$ we have $\mathbf K=\tfrac12\boldsymbol\Delta+O(\tau^2)$, so

$$\mathbf V^\lambda\doteq\mathbf D+\tfrac18[\boldsymbol\Delta,[\boldsymbol\Delta,\mathbf D]]+O(\tau^3).$$

With $\mathbf E$ dropped, the matrix of every bounded multiplicative potential is, through first order in $\tau$, diagonal in the Löwdin basis and keeps its atomic diagonal elements. This proves the third claim and (6) again.

**Student:** Perhaps the second-order term is diagonal as well, and two orbitals are nothing special.

**Lecturer:** Write it out. The double commutator is $\boldsymbol\Delta^2\mathbf D-2\boldsymbol\Delta\mathbf D\boldsymbol\Delta+\mathbf D\boldsymbol\Delta^2$, with elements $\sum_k\Delta_{mk}\Delta_{kn}(V_{mm}+V_{nn}-2V_{kk})$. Since $v$ is arbitrary, for $m\ne n$

$$\lambda_m\lambda_n\doteq\tfrac18\sum_{k\ne m,n}S_{mk}S_{kn}\left(\varphi_m^2+\varphi_n^2-2\varphi_k^2\right)+O(\tau^3).\tag{10}$$

Each term needs a third orbital that overlaps both members of the pair. The minimal π basis of ethylene has none.

**Student:** That disposes of second order. You claimed all orders.

**Lecturer:** Introduce the Pauli matrices

$$\mathbf X=\begin{pmatrix}0&1\\1&0\end{pmatrix},\qquad\mathbf Z=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.$$

With $\tanh\theta=S$,

$$\mathbf S=\mathbf 1+S\mathbf X=\sqrt{1-S^2}\;e^{\theta\mathbf X},\qquad\mathbf D=V_+\mathbf 1+V_-\mathbf Z,\qquad\mathbf E=E_{ab}\mathbf X,$$

where $V_\pm=\tfrac12(V_{aa}\pm V_{bb})$. Thus $\mathbf K$ is $\tfrac12\theta\mathbf X$ plus a multiple of the unit matrix, which cancels in $e^{\mathbf K}\mathbf De^{-\mathbf K}$. Because $\mathbf X$ and $\mathbf Z$ anticommute,

$$e^{\pm\theta\mathbf X/2}\,\mathbf Z\,e^{\mp\theta\mathbf X/2}=(\cosh\theta\,\mathbf 1\pm\sinh\theta\,\mathbf X)\,\mathbf Z.$$

The average over the two signs is $\mathbf Z\cosh\theta=\mathbf Z/\sqrt{1-S^2}$, which is diagonal. We can also keep $\mathbf E$ this time. It commutes with $\mathbf S$, so it transforms into $E_{ab}\mathbf X\mathbf S^{-1}$, with $\mathbf S^{-1}=(\mathbf 1-S\mathbf X)/(1-S^2)$. Altogether,

$$\mathbf V^\lambda=V_+\mathbf 1+\frac{V_-}{\sqrt{1-S^2}}\,\mathbf Z+\frac{E_{ab}}{1-S^2}\,(\mathbf X-S\mathbf 1).\tag{11}$$

The off-diagonal element is $E_{ab}/(1-S^2)$ for every $v$, which is (4). The diagonal elements give (7).

## The ethylene π integrals

**Student:** Show me what happens to the integrals that are supposed to disappear.

**Lecturer:** Model the π system by two Slater orbitals with centres a distance $R$ apart on the $z$ axis,

$$\varphi_{a,b}=\sqrt{\zeta^5/\pi}\;x\,e^{-\zeta r_{a,b}},$$

where $r_a$ and $r_b$ are the distances from the centres. Assume $R$ = 0.135 nm and $\zeta$ = 30 nm⁻¹; the numbers that follow belong to this model. Put $p=\zeta R$, here 4.05. In the coordinates $\mu=(r_a+r_b)/R$ and $\nu=(r_a-r_b)/R$,

$$S=\left(\frac p2\right)^5\int_1^\infty\!d\mu\int_{-1}^1\!d\nu\,(\mu^2-1)(1-\nu^2)(\mu^2-\nu^2)\,e^{-p\mu}=e^{-p}\left(1+p+\frac{2p^2}{5}+\frac{p^3}{15}\right),$$

which gives $S$ = 0.279.

For the repulsion integrals we need the potential of $\varphi_a^2$. With $t=\zeta r_a$, and $\vartheta$ the angle from the $x$ axis at centre $a$, that density is $(\zeta^3/3\pi)\,t^2e^{-2t}[1+2P_2(\cos\vartheta)]$, where $P_2$ is the Legendre polynomial. The multipole expansion gives the potential energy of a second electron as $U=\kappa\zeta\,[U_0(t)+U_2(t)P_2(\cos\vartheta)]$, with

$$U_0=\frac43\int_0^\infty\frac{y^4e^{-2y}}{t_>}\,dy,\qquad U_2=\frac8{15}\int_0^\infty\frac{t_<^2}{t_>^3}\,y^4e^{-2y}\,dy.$$

Here $t_<$ and $t_>$ are the smaller and the larger of $t$ and $y$. Integrating $U$ against $\varphi_a^2$ gives $\gamma_0=(aa|aa)$, and against $\varphi_b^2$ gives $\gamma_1=(aa|bb)$. Equation (3) supplies the hybrid and exchange integrals:

$$(aa|ab)\doteq\tfrac12S(\gamma_0+\gamma_1),\qquad(ab|ab)\doteq\tfrac12S^2(\gamma_0+\gamma_1).$$

In the Löwdin basis both vanish by (4). For the other two use (7). The distributions $\tfrac12(\varphi_a^2\pm\varphi_b^2)$ have self-repulsions $\tfrac12(\gamma_0\pm\gamma_1)$, and their mutual repulsion is zero because $(aa|aa)=(bb|bb)$. Hence

$$(\lambda_a\lambda_a|\lambda_a\lambda_a)\doteq\gamma_0+C,\qquad(\lambda_a\lambda_a|\lambda_b\lambda_b)\doteq\gamma_1-C,\qquad C=\frac{S^2(\gamma_0-\gamma_1)}{2(1-S^2)}.$$

Within the Mulliken approximation the integrals are:

| Integral | Atomic orbitals (eV) | Löwdin orbitals (eV) |
|---|---|---|
| One-centre, $(aa\vert aa)$ | 16.91 | 17.23 |
| Two-centre Coulomb, $(aa\vert bb)$ | 9.24 | 8.92 |
| Hybrid, $(aa\vert ab)$ | 3.65 | 0 |
| Exchange, $(ab\vert ab)$ | 1.02 | 0 |

The two columns describe the same interaction in two bases. The change of basis removes the hybrid and exchange integrals and shifts the other two by $\pm C$, with $C$ = 0.32 eV. That shift is of second order in $S$, as (6) requires.

**Student:** Both columns use the approximation, so their agreement doesn't test it.

**Lecturer:** Then integrate $U$ against the true product $\varphi_a\varphi_b$. The hybrid integral comes out as 3.60 eV, against the Mulliken value of 3.65 eV. They differ by 1.5 % of the direct value, and this difference is the contribution of the remainder, $(\varphi_a^2|\eta_{ab})$.

**Student:** So $\lambda_a\lambda_b$ is close to zero at every point?

**Lecturer:** That does not follow. On the plane that bisects the bond, $\varphi_a=\varphi_b$, and (4) gives

$$\lambda_a\lambda_b=\frac{\varphi_a\varphi_b}{1+S}.$$

In our model the Löwdin product there is still 78 % of the atomic one. But it has zero total charge and zero dipole moment, so it is negative elsewhere, and the constant and linear parts of a potential contribute nothing to its integral.

## What each route assumes

**Student:** Then separate the premises. What did you need for the first route?

**Lecturer:** Both routes use real, normalised, linearly independent orbitals and the symmetric orthogonalisation (1), and both discard the remainder. The first route adds a trial form, a combination of the two squares, and fixes its weights by charge and dipole moment. Inversion equivalence makes those weights equal. For an inequivalent pair, equal weights still conserve charge, but they become a separate premise and the dipole argument no longer supports them. The binomial series requires $\tau<1$.

**Student:** Couldn't I choose unequal weights for such a pair and keep the result?

**Lecturer:** Try $w_{a,b}=S(\tfrac12\pm\beta)$, which conserves charge for any $\beta$. Inserted in the identity (4), this replacement gives

$$\lambda_a\lambda_b\;\to\;\frac{\beta S\left(\varphi_a^2-\varphi_b^2\right)}{1-S^2}.$$

For $S\ne0$ and distinct densities, this is of first order in $S$ unless $\beta=0$. So the vanishing product needs equal weights. The identity (4) itself needs no equivalence: its proof used normalisation and $|S|<1$.

**Student:** And the second route?

**Lecturer:** It assumes no spatial symmetry and no trial form. It assumes that the operator is a bounded multiplicative function, discards the part $u_n$ that comes from the variation of that function over each orbital, and takes the symmetric part of the resulting matrix. That last choice produces the equal weights. The error of each matrix element is bounded by (9), and the surviving second-order product is (10). The expansion again requires $\tau<1$, while the closed form (11) requires two orbitals with $|S|<1$.

In both routes the orders in $\tau$ are counted after the remainder has been dropped. Neither shows that $\eta_{mn}$ is itself of second order.

**Student:** The algebra behind (11) works for any symmetric matrix. Why not drop $\mathbf E$ for the whole one-electron Hamiltonian?

**Lecturer:** For a Hamiltonian matrix with $h_{aa}=h_{bb}$, equation (11) gives

$$h^\lambda_{ab}=\frac{h_{ab}-S\,h_{aa}}{1-S^2}.$$

This hopping element consists entirely of the term you propose to drop. The one-electron levels are $h^\lambda_{aa}\pm h^\lambda_{ab}$, so you would make the bonding and antibonding orbitals degenerate. Equation (2) does not ask for that step: the kinetic energy differentiates an orbital, whereas (2) replaces a product of orbitals. Applying the approximation to the electron repulsion, and keeping the one-electron matrix as it is, leaves the ethylene π model with a site energy $h^\lambda_{aa}$, a hopping element $h^\lambda_{ab}$, and the two repulsion integrals $\gamma_0+C$ and $\gamma_1-C$.